Decay-plane distribution and spin-momentum correlations of aligned orthopositronium

**1. Result and conventions**

Let orthopositronium at rest decay into three photons with energies ω₁ > ω₂ > ω₃, and let N be the unit vector along k₁×k₂, normal to the decay plane. At lowest order in α, with photon polarizations summed and the photon triangle averaged over rotations in its own plane, the density of N on the unit sphere is

W(N) = (3/16π)[2 − ⟨(S·N)²⟩], (1)

where S is the positronium spin. For a spin state axially symmetric about z, with alignment A = ⟨3S_z² − 2⟩,

W = (1/4π)[1 − (A/4)P₂(cosθ)], (2)

where θ is the angle between N and z. The state m = 0 has A = −2 and m = ±1 has A = 1, so

W₀ = (3/16π)(1 + cos²θ), W_±1 = (3/32π)(3 − cos²θ). (3)

The law holds at each set of photon energies separately. Correlations linear in S are absent at this order; section 5 shows which symmetries forbid them.

In amplitudes m = ħ = c = 1. The electron and positron are taken at rest, which neglects binding corrections. Photon a has direction n_a, energy ω_a and helicity λ_a. Its emission vector, the complex conjugate of its polarization vector, is called ē_a and obeys

ē_a·n_a = 0, n_a×ē_a = iλ_a ē_a. (4)

Define E_a = −γ·ē_a, K_a = ω_a(γ⁰ − γ·n_a) and F_a = K_aE_a. The spinors at rest satisfy γ⁰u = u and v̄γ⁰ = −v̄. The charge factor e³ is restored in section 6.

**2. The amplitude**

If the electron line emits a, then b, then c, the two propagator momenta are p − k_a and k_c − p, with p = (1,0,0,0). Their denominators are −2ω_a and −2ω_c. Since E_a anticommutes with γ⁰,

(γ⁰ − K_a + 1)E_a u = −E_a u − F_a u + E_a u = −F_a u. (5)

At the other end, v̄E_cγ⁰ = −v̄γ⁰E_c = v̄E_c, and E_cK_c = −K_cE_c by transversality, so

v̄E_c(K_c − γ⁰ + 1) = −v̄F_c. (6)

The two minus signs cancel, and the sum over the six orderings is

M = Σ v̄F_cE_bF_a u/(4ω_aω_c). (7)

Use the chiral representation, in which γ⁰ has unit off-diagonal blocks and γ has upper-right block σ and lower-left block −σ. Then (γ·n)(γ·ē) = −(σ·n)(σ·ē) = −iσ·(n×ē) = λσ·ē, while −γ⁰γ·ē = diag(σ·ē, −σ·ē). Hence

F_a = ω_a diag(λ_a + 1, λ_a − 1) σ·ē_a. (8)

A photon of positive helicity acts on the upper components and one of negative helicity on the lower. The middle factor E_b exchanges the two, with upper-right block −σ·ē_b and lower-left block σ·ē_b. A term in (7) therefore survives if λ_c = −λ_a. With u = (χ, χ) and v̄ = (−η†, η†), the factors for λ_a = +1 are 2ω_a, 1, −2ω_c and 1; for λ_a = −1 they are −2ω_a, −1, 2ω_c and −1. Both products are −4ω_aω_c, so each surviving term equals

−η†(σ·ē_c)(σ·ē_b)(σ·ē_a)χ. (9)

Three equal helicities give zero. Otherwise one photon, say 1, has helicity opposite to 2 and 3, and it must stand at an end of the chain. The four such orderings add up to

M = −η†[{σ·ē₂, σ·ē₃}σ·ē₁ + σ·ē₁{σ·ē₂, σ·ē₃}]χ = −4(ē₂·ē₃) η†σ·ē₁χ, (10)

because {σ·a, σ·b} = 2a·b. For a normalized spin-1 state with Cartesian polarization ε, the matrix χη† is replaced by σ·ε/√2. The trace then gives η†σ·ē₁χ → √2 ē₁·ε, so M = ε·V with

V = −4√2 (ē₂·ē₃) ē₁. (11)

**3. The decay tensor**

Up to a phase, ē_a = (y_a − iλ_aN)/√2 with y_a = N×n_a, which satisfies (4). For equal helicities

ē_b·ē_c = (y_b·y_c − λ_bλ_c)/2 = −(1 − n_b·n_c)/2. (12)

Thus |V|² = 32(1 − n_b·n_c)²/4 = 8(1 − n_b·n_c)² when a is the odd photon. The two signs of λ_a have equal weight, and their sum of ē_iē_j* is δ_ij − n_in_j. Summing over all helicities gives

T_ij = ΣV_iV_j* = Σ_a w_a(δ_ij − n_a,i n_a,j), w_a = 8(1 − n_b·n_c)². (13)

The rate in state ε is proportional to ε_iε_j*T_ij. Squaring k_b + k_c = 2p − k_a gives 2ω_bω_c(1 − n_b·n_c) = 4 − 4ω_a, or

1 − n_b·n_c = 2(1 − ω_a)/(ω_bω_c). (14)

Two limits show what (13) contains. For three equal energies all angles are 120° and every w_a is 18. Since Σn_a,i n_a,j = (3/2)(δ_ij − N_iN_j), one finds T_ij = 27(δ_ij + N_iN_j), isotropic in the plane before any averaging. In the opposite limit ω₁ → 1, with ω₃ kept finite, (14) shows that photons 2 and 3 become parallel and recoil against photon 1. Then w₁ → 0, w₂ and w₃ → 32, and T_ij → 64(δ_ij − n₁,i n₁,j). The common photon axis has the distribution 1 − |n₁·ε|² of a transverse wave.

**4. The distribution of the normal**

Every n_a lies in the plane, so (13) gives T_NN = Σw_a and Tr T = 2Σw_a. Thus T_NN is half the trace at all energies. Averaging over the in-plane angle replaces n_in_j by (δ_ij − N_iN_j)/2, and

T̄_ij = (Tr T/4)(δ_ij + N_iN_j). (15)

The rate is then proportional to 1 + |N·ε|². In the Cartesian basis the spin matrices are (S_k)_ij = −iε_kij, so (S·N)² is the projector orthogonal to N and |N·ε|² = 1 − ⟨(S·N)²⟩. The average of |N·ε|² over the sphere is 1/3, so the normalized density is (1/4π)(3/4)(1 + |N·ε|²), which is (1). It is linear in the density matrix and holds for mixed states too.

For an axial state ⟨S_z²⟩ = (2 + A)/3 and ⟨S_x²⟩ = ⟨S_y²⟩ = (4 − A)/6. Therefore

⟨(S·N)²⟩ = cos²θ (2 + A)/3 + sin²θ (4 − A)/6 = 2/3 + (A/3)P₂(cosθ), (16)

and (1) becomes (2). The normal favours the z axis for m = 0 and the equator for m = ±1. With equal populations A = 0 and the distribution is isotropic. Reversing the spin leaves A unchanged, so this distribution measures alignment and is blind to vector polarization.

The coefficient 1/4 depends on the lowest-order amplitude. If T_NN = τ Tr T with another τ, the same average gives (1 − τ)/2 + [(3τ − 1)/2]|N·ε|² in units of Tr T. Inserting |N·ε|² = 1/3 − (A/3)P₂ and normalizing,

4πW = 1 − [(3τ − 1)/2] A P₂(cosθ), (17)

provided there is no term linear in S. The value τ = 1/2 restores (2). A correction that changes τ as a function of energy would also make the alignment coefficient energy-dependent.

**5. Correlations and their symmetries**

At fixed momenta the general rate follows from splitting ε_iε_j* into irreducible parts. The spin matrices give ⟨S⟩ = iε×ε* and ½⟨S_iS_j + S_jS_i⟩ = δ_ij − Re(ε_iε_j*). With Q_ij = ½⟨S_iS_j + S_jS_i⟩ − (2/3)δ_ij,

ε_iε_j* = δ_ij/3 − (i/2)ε_ijk⟨S_k⟩ − Q_ij. (18)

Contraction with the Hermitian tensor T_ij yields

R = Tr T/3 + b·⟨S⟩ − Q_ij Re T_ij, b_k = −(i/2)ε_ijkT_ij. (19)

One scalar, three vector and five independent tensor terms exhaust the nine real parameters of a Hermitian 3×3 matrix. No other polarization-summed spin correlation exists for spin 1. The tensor (13) is real and symmetric, so b = 0 at lowest order.

Take axes x = n₁, y = N×n₁ and N. Parity reverses the momenta and leaves S alone; N, a product of two momenta, is unchanged, while x and y change sign. Naive time reversal, written T, reverses momenta and spins but does not exchange initial and final states. Charge conjugation C exchanges the electron and positron, which leaves their total spin unchanged, and does not alter photon momenta. Hence all these correlations are C-even, with the other signs

- S·x and S·y: P = −, T = +, CPT = −
- S·N: P = +, T = −, CPT = −
- (S·x)(S·N) and (S·y)(S·N): P = −, T = −, CPT = +
- (S·N)², (S·x)², (S·y)² and (S·x)(S·y): P = +, T = +, CPT = +

Products of spin components are understood as symmetrized. There is one more restriction on S·N. Exchanging the labels 1 and 2 reverses N but not the physical rate, so its coefficient is antisymmetric in ω₁ and ω₂ and vanishes when they are equal.

These signs describe the observable. What an interaction can produce also depends on the states. Orthopositronium has C = (−1)^(L+S) = −1 and n photons have C = (−1)^n. Three photons are allowed and two are not; for parapositronium the roles are reversed. A C-odd interaction therefore has no first-order matrix element between orthopositronium and three photons. A P-odd correlation at first order in a new interaction requires that interaction to be P-odd and C-even.

The role of CPT follows from the transition operator 𝒯. An antiunitary CPT operation Θ exchanges initial and final states, so invariance means Θ𝒯Θ⁻¹ = 𝒯†, and

⟨Θf|𝒯†|Θi⟩ = ⟨f|𝒯|i⟩*. (20)

If 𝒯 is Hermitian for this transition, the probabilities for (k, λ, S) and (k, −λ, −S) are equal. Summing over helicities makes R even in ⟨S⟩ and forces b = 0. The tree amplitude has this property, because its denominators −2ω_a and −2ω_c do not vanish and no intermediate state is on shell. Beyond it, unitarity gives 𝒯 an anti-Hermitian, or absorptive, part when real intermediate states contribute, as in rescattering of the emitted photons.

A nonzero coefficient of S·x, S·y or S·N thus requires either an absorptive phase or CPT violation. Observing one does not alone establish the latter. In particular S·N is C-even and P-even, so these symmetries do not prevent QED itself from producing it through rescattering. The mixed terms (S·n)(S·N), with n in the plane, are CPT-even and can arise without an absorptive phase from a C-even interaction that violates both P and T.

Dipole couplings make this concrete. For an emitted photon the field tensor is f_μν = i(k_με*_ν − k_νε*_μ), and σ^μν f_μν = iγ^μγ^ν f_μν = −(K E − E K) = −2F. The Hermitian magnetic and electric dipole interactions contain σ^μν f_μν and iσ^μνγ₅f_μν. They change each vertex to

E → E + gF + ihFγ₅, (21)

with real g and h. Both are C-even. The magnetic term conserves P and T, while the electric term violates both. Making a coefficient imaginary imitates an absorptive phase. It also reverses the naive T character, because an antiunitary operation conjugates the factor i. Imaginary g can therefore produce S·N, and imaginary h can produce S·x and S·y.

Six-diagram amplitudes at ω = (0.9, 0.7, 0.4), with the nonzero coupling of magnitude 0.05 in units of 1/m, confirm this pattern. The coefficients relative to the unpolarized rate are

- real g: none of the five correlations S·x, S·y, S·N, (S·x)(S·N), (S·y)(S·N)
- imaginary g: 0.0054 for S·N
- real h: −0.0236 for (S·x)(S·N) and 0.0037 for (S·y)(S·N)
- imaginary h: −0.0116 for S·x and −0.0149 for S·y

The forbidden classes vanish within numerical precision. The coupling size is a chosen test value, not an estimate of a physical dipole moment.

**6. Rates and hyperfine splitting**

An aligned sample can be prepared with a magnetic field, for which the rates and the level splitting are needed. The reduced mass is 1/2, so |ψ(0)|² = α³/(8π). The relativistic normalization of the pair contributes 1/4, and e² = 4πα.

For three photons the phase space is

∫Π[d³k_a/((2π)³2ω_a)](2π)⁴δ⁴(2p − Σk) = ∫dω₁dω₂/(32π³). (22)

Here the angular integrals give 8π², and the energy delta function fixes the opening angle through ω₃dω₃ = ω₁ω₂d(n₁·n₂). From (13) and (14), Tr T/3 = (64/3)Σ_a[(1 − ω_a)/(ω_bω_c)]². The energy integral J of this last sum is three times that of one term. Put y = 1 − ω₁, so that ω₂ runs from y to 1 and ω₂ + ω₃ = 1 + y. Partial fractions in ω₂ give

J = 3∫₀¹[2y(1 − y)/(1 + y)² − 4y² ln y/(1 + y)³]dy. (23)

The first part integrates to −4 + 6 ln2. For the second, y²/(1 + y)³ = 1/(1 + y) − 2/(1 + y)² + 1/(1 + y)³, and the integrals of ln y over these three powers are −π²/12, −ln2 and −(ln2)/2 − 1/4. The second part is then π²/3 − 6 ln2 + 1, so J = π² − 9 = 0.8696. With 1/3! for identical photons,

Γ_o = (α³/8π)(1/4)(1/6)(4πα)³(1/32π³)(64/3)J = 2(π² − 9)α⁶/(9π). (24)

For two photons ω = 1, and (5) leaves v̄E_bF_a u/2 for each ordering. Equal helicities λ give λη†{σ·ē₁, σ·ē₂}χ = 2λ(ē₁·ē₂)η†χ, with |ē₁·ē₂| = 1 by (12). For opposite helicities the two vectors are parallel and the remaining commutator vanishes. The singlet has η†χ → √2, so the two helicity states give Σ|M|² = 16; for the triplet η†χ → 0. Two-photon phase space is 1/(8π), and

Γ_p = (α³/8π)(1/4)(1/2)(4πα)²(1/8π)16 = α⁵/2. (25)

The splitting Δ has two parts. The contact energy −(2/3)μ₋·μ₊|ψ(0)|², with opposite moments of size e/2, is (2πα/3)σ₋·σ₊|ψ(0)|². The spin product differs by 4 between triplet and singlet, which gives α⁴/3. The triplet can also annihilate into one virtual photon and re-form. The propagator supplies 1/4, and v̄γu·ε = −2η†σ·εχ → −2√2 has square 8, giving (1/4)(4πα)(8/4)|ψ(0)|² = α⁴/4. This shift is upward, since the time-ordered sum for photon energy ω is (1/2ω)[1/(2 − ω) − 1/(2 + ω)], which tends to +1/4 at zero momentum. Therefore

Δ = α⁴/3 + α⁴/4 = 7α⁴/12. (26)

In ordinary units Γ_o = 7.21 μs⁻¹, Γ_p = 8.03 ns⁻¹ and Δ/h = 204 GHz. Radiative corrections are left out of all three.

**7. Alignment by a magnetic field**

A field B along z adds μ_BB(σ₋z − σ₊z). This vanishes on m = ±1 and connects ortho m = 0 to para with matrix element 2μ_BB. Diagonalizing the two levels gives a mixing angle φ with

tan2φ = 4μ_BB/Δ. (27)

At B = 0.4 T this is 0.110, and the para admixture is sin²φ = 0.00297. Neglecting the widths compared with Δ/ħ, the ortho-like m = 0 state decays at

Γ′ = cos²φ Γ_o + sin²φ Γ_p = 0.0072 + 0.0239 = 0.0311 ns⁻¹. (28)

Its lifetime is 32 ns, against 139 ns for m = ±1. A para admixture of 0.3% suffices because Γ_p exceeds Γ_o by a factor of about 1100. By C, the para component does not feed the three-photon channel; it removes m = 0 atoms through two-photon decay.

Let all spin states be equally populated at t = 0. The number of three-photon decays after time t from m = 0, relative to that from m = +1, is

f(t) = cos²φ (Γ_o/Γ′) exp[−(Γ′ − Γ_o)t]. (29)

The events have relative weights 1, f, 1 for m = 1, 0, −1, hence

A = 2(1 − f)/(2 + f). (30)

For all events f = 0.00719/0.0311 = 0.231, so A = 1.538/2.231 = 0.689. Equation (2) gives 4πW = 1 − 0.689/4 = 0.828 along the field and 1 + 0.689/8 = 1.086 perpendicular to it, a ratio W(90°)/W(0) of 1.31.

For events later than 100 ns, the exponential in (29) is exp(−2.39) = 0.092 and f falls to 0.021. Then A = 0.97 and the ratio rises to 1.48. Complete removal of m = 0 would give A = 1 and the limiting ratio 3/2. A late time window strengthens the anisotropy at the cost of events. The yields in (29) agree with a two-level evolution that retains the decay widths, to within a relative tolerance of 0.2%.

This example leaves out collisions, annihilation with electrons of a surrounding medium, and polarization of the initial particles. Spin relaxation that drives the three m populations toward equality would refill m = 0 and reduce A. The remaining values, including the decay tensor for the chosen photon energies, are in the numerical output.

Values computed for the example and the checks

```
photon energies (m c^2): 0.9 0.7 0.4
angle between photons 1,2 (deg): 154.79
angle between photons 2,3 (deg): 73.40
angle between photons 1,3 (deg): 131.81
T/Tr T (dimensionless) xx, yy, NN, xy: 0.1821 0.3179 0.5000 -0.0529
4 pi W (dimensionless): theta (deg), m=0, m=+1 or -1
    0  1.5000  0.7500
   30  1.3125  0.8438
   60  0.9375  1.0312
   90  0.7500  1.1250
signs: correlation, C, P, T, CPT (C = +1: S and k unchanged)
  S.x          +1 -1 +1 -1
  S.y          +1 -1 +1 -1
  S.N          +1 +1 -1 -1
  (S.x)(S.N)   +1 -1 -1 +1
  (S.y)(S.N)   +1 -1 -1 +1
  (S.x)(S.y)   +1 +1 +1 +1
  (S.x)^2      +1 +1 +1 +1
  (S.y)^2      +1 +1 +1 +1
  (S.N)^2      +1 +1 +1 +1
test coupling size |g| or |h| (1/m): 0.05
coefficients relative to unpolarized rate (dimensionless):
  model: S.x, S.y, S.N, (S.x)(S.N), (S.y)(S.N)
  QED only     +0.00000 +0.00000 +0.00000 +0.00000 +0.00000
  real g       +0.00000 +0.00000 +0.00000 +0.00000 +0.00000
  imaginary g  +0.00000 +0.00000 +0.00544 +0.00000 +0.00000
  real h       +0.00000 +0.00000 +0.00000 -0.02356 +0.00369
  imaginary h  -0.01163 -0.01488 +0.00000 +0.00000 +0.00000
energy integral (dimensionless): 0.869604
ortho rate, lowest order (1/us): 7.2112
para rate, lowest order (1/ns): 8.0325
hyperfine splitting, lowest order (GHz): 204.39
magnetic field (T): 0.4
mixing parameter tan(2 phi): 0.10957
para admixture sin^2(phi): 0.002974
m=+1 or -1 lifetime (ns): 138.67
mixed m=0 lifetime (ns): 32.17
events after 0 ns: yield m=0 / yield m=+1: 0.2313
  alignment A: 0.6890; 4 pi W at 0, 90 deg: 0.8278 1.0861
  ratio W(90 deg)/W(0): 1.3121
events after 100 ns: yield m=0 / yield m=+1: 0.0213
  alignment A: 0.9685; 4 pi W at 0, 90 deg: 0.7579 1.1211
  ratio W(90 deg)/W(0): 1.4792
```
